# Photons per bit for a one-volt swing in a receiverless germanium photodiode

## Problem

A germanium photodiode is connected straight to the input of a logic gate, with no amplifier between them. The connecting node, which includes the diode junction, the wire and the gate input, has a total capacitance of 1 fF. A light pulse at 1550 nm represents a bright bit and must raise the node by 1 V.

(a) How many photons must the pulse contain if every photon yields one collected electron-hole pair and no charge leaks away?

(b) What supply condition lets the diode complete this swing while staying reverse-biased?

(c) How does the number change if the efficiency is 0.8 and a 25 kΩ resistor, which resets the node between bits, drains charge during a 5 ps pulse? The bit slot is 100 ps.

(d) Are the voltage fluctuations small enough for the omission of the amplifier to make sense?

The device values are round model parameters, and the temperature is 300 K. The diode has no avalanche gain. The capacitance $C$ is taken as constant over the swing, and the current is assumed to follow the light without delay. The last assumption is an idealization: at a saturated drift speed of about 60 nm/ps, a carrier needs about 3 ps to cross 200 nm of germanium. In a real diode of that thickness the current therefore outlasts a 5 ps light pulse by a few picoseconds, and a reset resistor drains somewhat more charge than calculated here.

## Solution

### The charge moved by one pair

Each absorbed photon creates two mobile carriers, so it must first be settled whether the node receives $e$ or $2e$, where $e>0$ is the elementary charge.

Model the depleted germanium as a slab of area $A$, width $w$ and permittivity $\varepsilon$. The electrode at $x=0$ is held at a fixed potential by the supply; the electrode at $x=w$ is the node. During the carrier transit the node is isolated. Electrostatics is linear, so it suffices to follow the changes caused by the carriers; the fixed background charge and the applied bias drop out.

Put a charge $q$, averaged over the area, at position $x$. Let $E_1$ and $E_2$ be the changes in field to its left and right, and $\delta v$ the change in node voltage. Gauss's law and the definition of the potential give

$$
E_2-E_1=\frac{q}{\varepsilon A},\qquad
\delta v=-E_1x-E_2(w-x).
$$

Substituting $E_1=E_2-q/(\varepsilon A)$ into the second equation,

$$
\delta v=-E_2w+\frac{qx}{\varepsilon A}
\quad\Rightarrow\quad
E_2=\frac{1}{w}\left(\frac{qx}{\varepsilon A}-\delta v\right).
$$

A field pointing into a conductor ends on negative surface charge. The charge on the node's face of the slab therefore changes by

$$
-\varepsilon AE_2=C_{\rm j}\,\delta v-\frac{qx}{w},
\qquad C_{\rm j}=\frac{\varepsilon A}{w}.
$$

The wire and gate form a parallel capacitance $C_{\rm p}$, whose charge changes by $C_{\rm p}\delta v$. Since the node is isolated, these changes add to zero:

$$
(C_{\rm j}+C_{\rm p})\,\delta v=\frac{qx}{w}.
$$

With $C=C_{\rm j}+C_{\rm p}$, a hole $+e$ at $x_{\rm h}$ and an electron $-e$ at $x_{\rm e}$ together give

$$
\delta v=\frac{e}{C}\,\frac{x_{\rm h}-x_{\rm e}}{w}.
$$

The pair starts with $x_{\rm h}=x_{\rm e}=x_0$, where $\delta v=0$. The electron's drift to $x=0$ contributes $(e/C)(x_0/w)$, and the hole's drift to $x=w$ contributes $(e/C)(1-x_0/w)$. The sum is $e/C$, wherever the pair was created. Both carriers contribute, but between them they move one elementary charge.

For $C=1$ fF the full step is 160.22 µV. With $x_0/w=0.30$, the electron supplies 48.07 µV and the hole 112.15 µV. A numerical solution of Poisson's equation with a floating node confirms this division.

### (a) The ideal photon number

If $N$ is the mean number of incident photons and $\eta$ the probability that a photon gives a collected pair, the mean number of pairs is $\eta N$. Each raises the node by $e/C$, so a mean swing $V$ requires

$$
\eta N\frac{e}{C}=V
\quad\Rightarrow\quad
N=\frac{CV}{\eta e}.
$$

For $\eta=1$,

$$
N=\frac{(1\ \text{fF})(1\ \text{V})}{1.602\times10^{-4}\ \text{fC}}
=\frac{1\ \text{fC}}{1.602\times10^{-4}\ \text{fC}}
\approx 6.24\times10^3.
$$

The answer is roughly six thousand photons in a bright bit. If bright and dark bits are equally likely and a dark bit contains no light, the average is about 3.1 thousand photons per bit.

The number is proportional to the total capacitance. A node of 10 fF would need about 62 thousand photons for the same swing, so a small junction is of little use if the wire or gate dominates $C$. If the capacitance varies with voltage, $CV$ is replaced by the charge $\int_0^V C(v)\,dv$.

The photon energy is $hc/\lambda=0.7999$ eV. The incident optical energy is therefore

$$
E_{\rm opt}=N\frac{hc}{\lambda}
=\frac{CV}{\eta}\,\frac{hc}{e\lambda}
\approx(1\ \text{fC})(0.80\ \text{V})=0.80\ \text{fJ}
$$

for $\eta=1$. This counts light arriving at the detector; laser inefficiency, optical losses on the way and electrical supply energy are additional.

### (b) The required bias

Holes are collected at the node, so the node is the diode's anode. The cathode is at the supply voltage $V_{\rm B}$, and the forward voltage across the junction is $v-V_{\rm B}$. With photocurrent $I$, saturation current $I_0$ and thermal voltage $V_T=k_{\rm B}T_{\rm K}/e$, where $T_{\rm K}$ is the temperature, the ideal-diode model gives

$$
C\frac{dv}{dt}=I-I_0\left[\exp\left(\frac{v-V_{\rm B}}{V_T}\right)-1\right].
$$

The second term is the forward diode current, which removes charge from the node. The node stops rising when the two currents balance. Setting $dv/dt=0$ and solving for $v$,

$$
v_{\rm stall}=V_{\rm B}+V_T\ln\left(1+\frac{I}{I_0}\right).
$$

Delivering 1 fC in 5 ps requires $I=0.20$ mA. Take $I_0=1$ nA, so that $I/I_0=2\times10^5$. Without a supply, $V_{\rm B}=0$ and

$$
v_{\rm stall}=(25.85\ \text{mV})\ln(1+2\times10^5)\approx0.316\ \text{V}.
$$

Integrating the node equation over the pulse gives the same final voltage. In this model the same six thousand photons fail to produce the swing, because the diode turns on and returns the charge. A real diode need not follow its steady-state current law within 5 ps, and some carriers may instead remain uncollected as the junction field weakens, so 0.316 V is only an estimate. The stall voltage does not depend on $C$, but the time needed to reach it does. The rise of junction capacitance in forward bias, which the model ignores, would slow the approach and could leave the node below this level when the pulse ends. The swing would still be incomplete.

With $V_{\rm B}=2$ V, the integrated swing is 1.000 V, and the junction still has 1 V of reverse bias at the end. A supply slightly below $V$ would still complete the swing in this model, because $v_{\rm stall}$ lies above $V_{\rm B}$, but the junction would end the pulse in forward bias. To stay in reverse bias throughout, the design condition is $V_{\rm B}>V$, with enough margin to keep the germanium depleted and the carriers moving quickly throughout the pulse. The bias must also stay low enough to avoid breakdown, which limits how thin the germanium can be made.

### (c) Efficiency and leakage

Let the reset resistor $R$ connect the node to ground. The reverse dark current of 1 nA is negligible beside the photocurrent, so during a rectangular current pulse

$$
C\frac{dv}{dt}=I-\frac{v}{R},\qquad v(0)=0.
$$

Define $\tau=RC$. Multiplying by $e^{t/\tau}/C$ turns the equation into

$$
\frac{d}{dt}\left(v\,e^{t/\tau}\right)=\frac{I}{C}e^{t/\tau}.
$$

Integrating from 0 to the pulse length $T$ and multiplying by $e^{-T/\tau}$,

$$
v(T)=\frac{I\tau}{C}\left(1-e^{-T/\tau}\right)
=IR\left(1-e^{-T/\tau}\right).
$$

The mean photocurrent is $I=\eta eN/T$. Setting $v(T)=V$, writing $s=T/\tau$, and using $T/R=Cs$ gives

$$
N=\frac{VT}{\eta eR(1-e^{-s})}
=\frac{CV}{\eta e}\,\frac{s}{1-e^{-s}}.
$$

There are two useful limits. For $s\ll1$, the expansion $1-e^{-s}\approx s-s^2/2$ makes the leakage factor approximately $1+s/2$: the node spends the pulse at an average of about half its final voltage and leaks accordingly. For $s\gg1$, the factor approaches $s$, and $N\approx VT/(\eta eR)$. The capacitance has then dropped out, because the light mainly sustains the resistor current $V/R$.

Here $\tau=(25\ \text{kΩ})(1\ \text{fF})=25$ ps and $s=5/25=0.20$. The leakage factor is

$$
\frac{0.20}{1-e^{-0.20}}=1.103,
$$

and with $\eta=0.8$

$$
N=\frac{6241.5\times1.1033}{0.8}\approx8.6\times10^3.
$$

The corresponding optical energy is 1.10 fJ. The separate costs are as follows.

| Case | $\eta$ | $T/RC$ | Photons in a bright bit |
|---|---:|---:|---:|
| Ideal | 1.0 | 0 | 6.2 thousand |
| Leakage alone | 1.0 | 0.20 | 6.9 thousand |
| Imperfect efficiency alone | 0.8 | 0 | 7.8 thousand |
| Both | 0.8 | 0.20 | 8.6 thousand |

If the ideal number of photons were used with the resistor present and $\eta=1$, the node would reach 0.906 V.

After the pulse, $I=0$ and the node decays as $e^{-t/\tau}$. At the end of the slot, 95 ps later, the remaining voltage is

$$
(1\ \text{V})e^{-95/25}\approx22\ \text{mV}.
$$

The next bit starts from this residue. A larger $R$ would reduce leakage during the pulse but leave more voltage for the next bit. The resistor works well when $T\ll RC$ and the slot is much longer than $RC$.

### (d) Fluctuations

Suppose the photon number in a pulse follows a Poisson distribution with mean $N$, and each photon is detected independently with probability $\eta$. The probability of $k$ pairs is found by summing over the number $m$ of undetected photons:

$$
\begin{aligned}
P(k)&=\sum_{m=0}^{\infty}e^{-N}\frac{N^{k+m}}{(k+m)!}
\frac{(k+m)!}{k!\,m!}\eta^k(1-\eta)^m\\
&=e^{-N}\frac{(\eta N)^k}{k!}
\sum_{m=0}^{\infty}\frac{[(1-\eta)N]^m}{m!}
=e^{-\eta N}\frac{(\eta N)^k}{k!}.
\end{aligned}
$$

The last step uses the exponential series. The pair number is again Poissonian, with variance equal to its mean $\eta N$. Without leakage, $\eta N=CV/e$, and the standard deviation of the swing is

$$
\sigma_{\rm shot}=\frac{e}{C}\sqrt{\frac{CV}{e}}
=\sqrt{\frac{eV}{C}}\approx12.7\ \text{mV}.
$$

This is 1.3% of the swing. At a fixed mean swing it does not depend on $\eta$, since the lost photons have been replaced by a brighter pulse.

The reset node also has thermal noise. In classical equilibrium its voltage has the Boltzmann weight $\exp[-Cv^2/(2k_{\rm B}T_{\rm K})]$, where $T_{\rm K}=300$ K is the temperature. This is a Gaussian of variance $k_{\rm B}T_{\rm K}/C$, so

$$
\sigma_{\rm th}=\sqrt{\frac{k_{\rm B}T_{\rm K}}{C}}\approx2.0\ \text{mV}.
$$

A decision threshold at 0.5 V lies about forty shot-noise standard deviations below the mean bright level. Within this model, photon statistics and thermal noise do not call for an amplifier. The photon number is set by the node capacitance and the voltage the gate needs in order to switch, rather than by these two noises. Variations in gate threshold, supply noise and crosstalk are not included and may demand a larger margin than the two noises calculated here.

The estimate of six thousand therefore refers to a bright bit on a reverse-biased, fully collecting, non-leaking node. The numerical output gives the values behind each case.

## Values computed for the example and the checks

```
elementary charge: 1.602177e-04 fC
junction capacitance: 0.6 fF
parallel capacitance: 0.4 fF
total capacitance: 1.0 fF
target swing: 1.0 V
charge for the swing: 1.000 fC
pair starting position x0/w: 0.30
step from electron drift: 48.07 microvolt
step from hole drift: 112.15 microvolt
step per collected pair: 160.22 microvolt
ideal mean photons, bright bit: 6241.5
whole pairs counted to reach target: 6242
ideal average, half the bits bright: 3120.8 photons
temperature: 300 K
thermal voltage kT/e: 25.85 mV
pulse length: 5.0 ps
ideal photocurrent: 0.2000 mA
saturation current: 1.0 nA
supply voltage: 2.0 V
swing with supply: 1.0000 V
swing without supply: 0.3156 V
stall voltage from formula: 0.3156 V
reset resistance: 25.0 kiloohm
time constant RC: 25.0 ps
pulse length / RC: 0.200
leakage factor: 1.1033
leaky-node swing with ideal photon number: 0.9063 V
photons with leakage, unit efficiency: 6886.5
efficiency in non-ideal case: 0.80
photons with this efficiency, no leakage: 7801.9
photons with efficiency and leakage: 8608.1
integrated swing in combined case: 1.0000 V
bit slot: 100.0 ps
voltage left at slot end: 22.37 mV
shot noise from formula: 12.66 mV
shot noise from sampling: 12.67 mV
thermal noise: 2.04 mV
wavelength: 1550 nm
photon energy: 0.7999 eV
ideal optical energy, bright bit: 0.7999 fJ
combined-case optical energy: 1.1032 fJ
```
